**Surface strain above a buried dot in an anisotropic cubic crystal**

The program computes the areal surface strain Θ of a small dilating dot at depth d, using decay exponents κ_j and wave amplitudes A_j for each in-plane azimuth. A negative azimuthal mean of ΣA_j/κ_j⁵ makes the point above the dot a local strain minimum. The program asserts agreement of the wave response with a finite-element solution of the buried-source problem, of the near-isotropic field with the known centre-of-dilatation formula, and of the axial curvature with finite differences. It also tests the wavenumber integral, the biaxial moduli and the closed forms for two symmetry azimuths on (001). For the two model crystals, the output shows side maxima on the elastically soft face and a central maximum on the hard face. It gives the anisotropy thresholds and the Gaussian dot widths w at which the axial curvature changes sign. For periodic layers at the chosen lateral periods L, comparison of the symmetric sites gives ABAB stacking on (001) and ABC stacking on (111).

## Program and output

```python
"""
Why buried quantum dots may favour staggered instead of vertical stacking.

Result under test: a small dilating dot at depth d below a free cubic surface
produces the areal surface strain
  Theta(r) = P/(4 pi^2) Int dphi Sum_j 2 A_j/(kappa_j d - i r cos(phi-theta))^3,
and the point above the dot is a local strain minimum when
  Int dphi Sum_j A_j/kappa_j^5 < 0.
In both model crystals this occurs on the face with the soft normal.
P: dipole strength (C11+2 C12)*eigenstrain*volume; kappa_j: decay exponents;
A_j: wave amplitudes (1/GPa); phi: azimuth of the in-plane wavevector.
Field routines use d = 1 and P = 1 unless stated. Stiffness is in GPa.
"""
import numpy as np
from scipy import sparse
from scipy.sparse.linalg import spsolve
from scipy.optimize import brentq, minimize
from scipy.constants import e as elementary_charge

I3 = np.eye(3)


def stiffness(c11, c12, c44):
    C = c12 * np.einsum('ij,kl->ijkl', I3, I3)
    C = C + c44 * (np.einsum('ik,jl->ijkl', I3, I3)
                   + np.einsum('il,jk->ijkl', I3, I3))
    for a in range(3):
        C[a, a, a, a] += c11 - c12 - 2 * c44
    return C


def surface_axes(face):
    if face == '001':
        normal, e1 = np.array([0., 0, 1]), np.array([1., 0, 0])
    else:
        normal = np.array([1., 1, 1]) / np.sqrt(3)
        e1 = np.array([1., 1, -2]) / np.sqrt(6)
    return normal, e1, np.cross(normal, e1)


def wave_matrices(C, n, m):
    Cn = np.tensordot(C, n, axes=([3], [0]))
    Cm = np.tensordot(C, m, axes=([3], [0]))
    Q = np.einsum('ijk,j->ik', Cn, n)
    R = np.einsum('ijk,j->ik', Cm, n)
    T = np.einsum('ijk,j->ik', Cm, m)
    return Q, R, T


def wave_response(C, face, phi):
    """Decay exponents and amplitudes from the surface-load problem."""
    normal, e1, e2 = surface_axes(face)
    n, m = np.cos(phi) * e1 + np.sin(phi) * e2, -normal
    Q, R, T = wave_matrices(C, n, m)
    Ti = np.linalg.inv(T)
    companion = np.block([[np.zeros((3, 3)), I3], [-Ti @ Q, -Ti @ (R + R.T)]])
    p, vec = np.linalg.eig(companion)
    keep = np.argsort(-p.imag)[:3]
    p, a = p[keep], vec[:3, keep]
    traction = -1j * (R.T @ a + (T @ a) * p)
    weight = np.linalg.solve(traction, n.astype(complex))
    dilatation = n @ a + p * (m @ a)
    return np.conj(-1j * p), np.conj(weight * dilatation)


def azimuth_table(C, face, count=360):
    phi = (np.arange(count) + 0.5) * 2 * np.pi / count
    data = [wave_response(C, face, f) for f in phi]
    return phi, np.array([x[0] for x in data]), np.array([x[1] for x in data])


def field(table, points):
    phi, kap, amp = table
    pts = np.atleast_2d(points)
    proj = pts @ np.array([np.cos(phi), np.sin(phi)])
    total = np.zeros(proj.shape, complex)
    for j in range(3):
        total += 2 * amp[:, j] / (kap[:, j] - 1j * proj) ** 3
    return total.mean(axis=1).real / (2 * np.pi)


def dip_index(table):
    return np.mean(np.sum(table[2] / table[1] ** 5, axis=1)).real


def find_peak(table):
    r = np.linspace(0, 2.5, 51)
    th = np.deg2rad(np.arange(0, 360, 6))
    rr, tt = np.meshgrid(r, th, indexing='ij')
    pts = np.column_stack([(rr * np.cos(tt)).ravel(), (rr * np.sin(tt)).ravel()])
    start = pts[np.argmax(field(table, pts))]
    scale = field(table, [0., 0.])[0]
    simplex = start + np.array([[0, 0], [0.03, 0], [0, 0.03]])
    res = minimize(lambda x: -field(table, x)[0] / abs(scale), start,
                   method='Nelder-Mead',
                   options=dict(initial_simplex=simplex, xatol=1e-7, fatol=1e-13))
    return res.x


def finite_element_response(C, face, phi, h=0.01, length=30., cell=100):
    """Surface areal strain of a buried source layer for wavenumber 1."""
    normal, e1, e2 = surface_axes(face)
    n, m = np.cos(phi) * e1 + np.sin(phi) * e2, -normal
    Q, R, T = wave_matrices(C, n, m)
    N = int(round(length / h))
    one = np.ones(N - 1)
    md, kd, gd = np.full(N, 4.), np.full(N, 2.), np.zeros(N)
    md[0], kd[0], gd[0] = 2., 1., -0.5
    M = sparse.diags([one, md, one], [-1, 0, 1]) * (h / 6)
    K = sparse.diags([-one, kd, -one], [-1, 0, 1]) / h
    G = sparse.diags([-0.5 * one, gd, 0.5 * one], [-1, 0, 1])
    system = (sparse.kron(M, Q) - 1j * sparse.kron(G, R)
              + 1j * sparse.kron(G.T, R.T) + sparse.kron(K, T)).tocsc()
    load = np.zeros((N, 3), complex)
    load[cell] = -0.5j * n - m / h
    load[cell + 1] = -0.5j * n + m / h
    u = spsolve(system, load.ravel())
    return 1j * (n @ u[:3]), (cell + 0.5) * h


def biaxial_modulus(C, face):
    """Stress for unit in-plane strain with traction-free surface."""
    normal = surface_axes(face)[0]
    plane = I3 - np.outer(normal, normal)
    T = wave_matrices(C, normal, normal)[2]
    base = np.einsum('ijkl,kl->ij', C, plane)
    a = np.linalg.solve(T, -base @ normal)
    stress = base + np.einsum('ijkl,k,l->ij', C, a, normal)
    modulus = np.trace(stress) / 2
    assert np.allclose(stress, modulus * plane, atol=1e-9 * modulus)
    return modulus


def young_modulus(C, face):
    """Uniaxial stress along the normal, solved from the stiffness tensor."""
    normal = surface_axes(face)[0]
    load = np.outer(normal, normal)
    strain = (np.linalg.pinv(C.reshape(9, 9)) @ load.ravel()).reshape(3, 3)
    return 1 / (normal @ strain @ normal)


def closed_index(cxx, czz, cxz, cs):
    """Sum A/kappa^5 for a wave in a symmetry plane of the (001) face."""
    cp, c, b = cxx / cs, czz / cs, cxz / cs
    rho = np.sqrt(cp / c)
    s2 = (c * cp - b * b - 2 * b) / c + 2 * rho
    t3, t5 = s2 - rho, s2 ** 2 - 3 * s2 * rho + rho ** 2
    beta = b + 1 - cp
    top = -c / rho - (b + beta * c) * t3 / rho ** 3 - beta * b * t5 / rho ** 5
    return top / ((b + 1) * (c * cp - b * b)) / cs


k_grid = np.linspace(0, 100, 2001)
dk = k_grid[1]


def spectrum(table):
    phi, kap, amp = table
    return sum(amp[:, j, None] * np.exp(-kap[:, j, None] * k_grid)
               for j in range(3))


def wide_field(table, spec, point, w):
    phi = table[0]
    proj = point[0] * np.cos(phi) + point[1] * np.sin(phi)
    weight = k_grid ** 2 * np.exp(-0.5 * (k_grid * w) ** 2)
    wave = np.exp(1j * proj[:, None] * k_grid)
    return ((spec * wave).mean(axis=0) @ weight).real * dk / (2 * np.pi)


def wide_index(spec, w):
    weight = k_grid ** 4 * np.exp(-0.5 * (k_grid * w) ** 2)
    return (spec.mean(axis=0) @ weight).real * dk


def layer_model(C, face, direction, fold):
    """Periodic dot layer whose hollow site lies along the given direction."""
    def turn(v, angle):
        c, s = np.cos(angle), np.sin(angle)
        return np.array([c * v[0] - s * v[1], s * v[0] + c * v[1]])
    hollow = direction / np.hypot(*direction) / np.sqrt(3 if fold == 3 else 2)
    step = 2 * np.pi / fold
    cell = np.array([turn(hollow, step) - hollow, turn(hollow, -step) - hollow])
    assert abs(np.hypot(*cell[0] - (cell[1] if fold == 3 else 0)) - 1) < 1e-9
    recip = 2 * np.pi * np.linalg.inv(cell).T
    waves = [i * recip[0] + j * recip[1] for i in range(-9, 10)
             for j in range(-9, 10) if (i, j) != (0, 0)]
    waves = np.array(waves)
    length = np.hypot(waves[:, 0], waves[:, 1])
    data = [wave_response(C, face, np.arctan2(g[1], g[0])) for g in waves]
    kap = np.array([x[0] for x in data])
    amp = np.array([x[1] for x in data])
    area = abs(np.linalg.det(cell))

    def strain(multiple, period, depth):
        k = length / period
        h = k * np.sum(amp * np.exp(-kap * k[:, None] * depth), axis=1)
        phase = np.exp(1j * (waves @ hollow) * multiple)
        return np.sum(h * phase).real / (area * period ** 2)
    return strain


# ---- isotropic limit: known field of a centre of dilatation ----
mu, lam = 60., 60.
nu = lam / (2 * (lam + mu))
near_iso = azimuth_table(stiffness(lam + 2 * mu, lam, mu * 1.0001), '001')
radii = np.array([0., 0.4, 0.9, 1.5, 2.2])
numeric = field(near_iso, np.column_stack([radii, 0 * radii]))
eigen_volume = 1 / (3 * lam + 2 * mu)
exact = ((1 + nu) * eigen_volume / np.pi * (2 - radii ** 2)
         / (1 + radii ** 2) ** 2.5)
assert np.max(abs(numeric - exact)) < 2e-3 * exact[0]
print(f"isotropic reference: Poisson ratio {nu:.3f}, peak at r/d = "
      f"{np.hypot(*find_peak(near_iso)):.3f}")

# ---- two crystals, two faces ----
crystals = {'H': (120., 60., 60.), 'L': (100., 10., 12.)}
depth_nm, dot_nm3, eigenstrain = 20., 200., 0.02
island_nm3, misfit = 100., 0.02
to_eV = 1e9 * 1e-27 / elementary_charge
print(f"spacer {depth_nm:.0f} nm, dot {dot_nm3:.0f} nm^3, "
      f"dot eigenstrain {eigenstrain:.3f}")
print(f"test island {island_nm3:.0f} nm^3, misfit {misfit:.3f}")
results = {}
for name, (c11, c12, c44) in crystals.items():
    C = stiffness(c11, c12, c44)
    print(f"crystal {name}: C11, C12, C44 = {c11:.0f}, {c12:.0f}, {c44:.0f} GPa;"
          f" A = {2 * c44 / (c11 - c12):.4f}")
    P = (c11 + 2 * c12) * eigenstrain * dot_nm3
    print(f"  dipole strength P = {P:.1f} GPa nm^3")
    for face in ('001', '111'):
        table = azimuth_table(C, face)
        # buried-source finite elements against the surface-load modes
        fe, depth = finite_element_response(C, face, 0.4)
        kap, amp = wave_response(C, face, 0.4)
        modal = np.sum(amp * np.exp(-kap * depth))
        assert abs(fe - modal) < 2e-3 * abs(modal), (name, face, fe, modal)
        # axial curvature: finite difference against the criterion
        step = 0.01
        f0, f1, f2 = field(table, [[0, 0], [step, 0], [-step, 0]])
        curvature = (f1 + f2 - 2 * f0) / step ** 2
        index = dip_index(table)
        predicted = -12 * index / (2 * np.pi)
        assert abs(curvature - predicted) < 1e-2 * abs(predicted)
        # analytic wavenumber integral against quadrature
        spec = spectrum(table)
        probe = np.array([0.5, 0.3])
        assert abs(wide_field(table, spec, probe, 0.) - field(table, probe)[0]) \
            < 1e-4 * abs(f0)
        M = biaxial_modulus(C, face)
        if face == '001':
            M_formula = c11 + c12 - 2 * c12 ** 2 / c11
        else:
            bulk3 = c11 + 2 * c12
            M_formula = 6 * c44 * bulk3 / (bulk3 + 4 * c44)
        assert abs(M - M_formula) < 1e-9 * M
        peak = find_peak(table)
        r_peak = np.hypot(*peak)
        top = field(table, peak)[0]
        E = young_modulus(C, face)
        results[name, face] = dict(C=C, table=table, spec=spec, peak=peak, r=r_peak,
                                   index=index, E=E)
        strain_axis = P * f0 / depth_nm ** 3
        strain_peak = P * top / depth_nm ** 3
        energies = [-island_nm3 * M * misfit * s * to_eV
                    for s in (strain_axis, strain_peak)]
        print(f" {name}({face}): E_normal {E:.2f} GPa, M {M:.2f} GPa, "
              f"C44*mean sum A/kappa^5 = {index * c44:.4f}")
        where = (f", azimuth {np.degrees(np.arctan2(peak[1], peak[0])) % 360:.1f}"
                 f" deg" if r_peak > 0.01 else "")
        print(f"  peak r/d {r_peak:.3f}, tilt {np.degrees(np.arctan(r_peak)):.1f}"
              f" deg{where}")
        print(f"  strain axis {strain_axis:.3e}, peak {strain_peak:.3e}; "
              f"island energy {energies[0]:.4f}, {energies[1]:.4f} eV")
        kap, amp = wave_response(C, face, 0.)
        active = [j for j in np.argsort(kap.real) if abs(amp[j]) * c44 > 1e-8]
        print("  kappa at azimuth 0: "
              + "; ".join(f"{kap[j].real:.3f}{kap[j].imag:+.3f}i" for j in active))

# soft normal gives a dip and side maxima; hard normal gives the column
for name, soft, hard in (('H', '001', '111'), ('L', '111', '001')):
    s, t = results[name, soft], results[name, hard]
    assert s['E'] < t['E']
    assert s['index'] < 0 and s['r'] > 0.1
    assert t['index'] > 0 and t['r'] < 0.01

# ---- closed forms for the two symmetry azimuths of (001) ----
for name, (c11, c12, c44) in crystals.items():
    values = []
    for phi, cxx in ((0., c11), (np.pi / 4, (c11 + c12) / 2 + c44)):
        kap, amp = wave_response(stiffness(c11, c12, c44), '001', phi)
        direct = np.sum(amp / kap ** 5).real
        formula = closed_index(cxx, c11, c12, c44)
        assert abs(direct - formula) < 1e-7 * abs(formula)
        values.append(formula * c44)
    print(f"{name}(001) C44*sum A/kappa^5: [100] {values[0]:.4f}, "
          f"[110] {values[1]:.4f}")

# ---- anisotropy at which the axial curvature changes sign ----
for name, face, low, high in (('H', '001', 1.05, 2.0), ('L', '111', 0.27, 0.95)):
    _, c12, c44 = crystals[name]

    def index_at(A):
        C = stiffness(c12 + 2 * c44 / A, c12, c44)
        return c44 * dip_index(azimuth_table(C, face, 120))
    critical = brentq(index_at, low, high, xtol=1e-5)
    print(f"critical A on ({face}), C12 and C44 of {name} fixed: {critical:.4f}")

# ---- finite dot width and periodic layers on the soft faces ----
for name, face, fold in (('H', '001', 4), ('L', '111', 3)):
    item = results[name, face]
    table, spec, peak = item['table'], item['spec'], item['peak']
    w_crit = brentq(lambda w: wide_index(spec, w), 0.02, 3., xtol=1e-6)
    ray = np.linspace(0, 2.5, 26)[:, None] * peak / item['r']
    broad = [wide_field(table, spec, x, 4 * w_crit) for x in ray]
    assert np.argmax(broad) == 0
    print(f"{name}({face}): critical Gaussian width w/d = {w_crit:.4f}; "
          f"axis highest on lobe ray at w/d = {4 * w_crit:.3f}")
    strain = layer_model(item['C'], face, peak, fold)
    periods = np.arange(1.0, 5.001, 0.05)
    wins = []
    for L in periods:
        on_top, hollow, other = (strain(q, L, 1.) for q in (0, 1, -1))
        rivals = [on_top, other] if fold == 3 else [on_top]
        wins.append(hollow > max(rivals))
    assert any(wins)
    last = max(i for i, good in enumerate(wins) if good)
    first = last
    while first > 0 and wins[first - 1]:
        first -= 1
    L = periods[(first + last) // 2]
    print(f"  B highest of labelled sites for L/d = {periods[first]:.2f} to "
          f"{periods[last]:.2f} (scan 1 to 5, step 0.05)")
    single = [strain(q, L, 1.) for q in ((0, 1, -1) if fold == 3 else (0, 1))]
    ratio = [v / abs(single[1]) for v in single]
    print(f"  L/d {L:.2f}, one layer, strain/|hollow| at A,B"
          + (",C: " if fold == 3 else ": ") + ", ".join(f"{v:.3f}" for v in ratio))
    # upper buried layer at B (depth d), lower buried layer at A (depth 2d)
    sites = (0, 1, 2) if fold == 3 else (0, 1)
    double = [strain(q - 1, L, 1.) + strain(q, L, 2.) for q in sites]
    winner = int(np.argmax(double))
    assert winner == (2 if fold == 3 else 0)
    print(f"  two buried layers A,B: next site {'ABC'[winner]}; strain/|best|: "
          + ", ".join(f"{v / abs(double[winner]):.3f}" for v in double))

print("all tests passed")
```

Output:

```
isotropic reference: Poisson ratio 0.250, peak at r/d = 0.000
spacer 20 nm, dot 200 nm^3, dot eigenstrain 0.020
test island 100 nm^3, misfit 0.020
crystal H: C11, C12, C44 = 120, 60, 60 GPa; A = 2.0000
  dipole strength P = 960.0 GPa nm^3
 H(001): E_normal 80.00 GPa, M 120.00 GPa, C44*mean sum A/kappa^5 = -0.4212
  peak r/d 0.525, tilt 27.7 deg, azimuth 135.0 deg
  strain axis 1.639e-04, peak 2.620e-04; island energy -0.2455, -0.3925 eV
  kappa at azimuth 0: 0.791+0.612i; 0.791-0.612i
 H(111): E_normal 144.00 GPa, M 180.00 GPa, C44*mean sum A/kappa^5 = 3.0057
  peak r/d 0.000, tilt 0.0 deg
  strain axis 6.685e-04, peak 6.685e-04; island energy -1.5020, -1.5020 eV
  kappa at azimuth 0: 0.561-0.081i; 1.622+0.434i
crystal L: C11, C12, C44 = 100, 10, 12 GPa; A = 0.2667
  dipole strength P = 480.0 GPa nm^3
 L(001): E_normal 98.18 GPa, M 108.00 GPa, C44*mean sum A/kappa^5 = 6.9706
  peak r/d 0.000, tilt 0.0 deg
  strain axis 1.470e-03, peak 1.470e-03; island energy -1.9812, -1.9812 eV
  kappa at azimuth 0: 0.355+0.000i; 2.815+0.000i
 L(111): E_normal 32.73 GPa, M 51.43 GPa, C44*mean sum A/kappa^5 = -0.0843
  peak r/d 0.769, tilt 37.5 deg, azimuth 60.0 deg
  strain axis 1.734e-04, peak 3.871e-04; island energy -0.1113, -0.2485 eV
  kappa at azimuth 0: 0.602+0.520i; 0.858-0.978i
H(001) C44*sum A/kappa^5: [100] -0.5833, [110] -0.1926
L(001) C44*sum A/kappa^5: [100] 6.8512, [110] 7.1318
critical A on (001), C12 and C44 of H fixed: 1.3392
critical A on (111), C12 and C44 of L fixed: 0.5899
H(001): critical Gaussian width w/d = 0.2987; axis highest on lobe ray at w/d = 1.195
  B highest of labelled sites for L/d = 1.00 to 1.75 (scan 1 to 5, step 0.05)
  L/d 1.35, one layer, strain/|hollow| at A,B: -1.540, 1.000
  two buried layers A,B: next site A; strain/|best|: 1.000, -1.529
L(111): critical Gaussian width w/d = 0.3011; axis highest on lobe ray at w/d = 1.204
  B highest of labelled sites for L/d = 1.00 to 2.20 (scan 1 to 5, step 0.05)
  L/d 1.60, one layer, strain/|hollow| at A,B,C: -0.134, 1.000, -0.508
  two buried layers A,B: next site C; strain/|best|: -0.515, -0.141, 1.000
all tests passed
```
